# Spreading resistance of a disc with uniform current injection: a program that tests the result

```python
"""
Spreading resistance of a disc (radius a) on a half-space (resistivity rho).
Result under test: uniform injection with area-averaged potential gives
    R_uniform = 8 rho / (3 pi^2 a),
an equipotential disc gives R_equi = rho / (4 a); ratio 32 / (3 pi^2).
Tests use a = rho = 1: lengths in a, resistance in rho/a.
kappa = rho_c/(rho a) is the scaled specific resistivity of the interface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipe, ellipkm1, j1

pi = np.pi
nodes, weights = np.polynomial.legendre.leggauss(40)
u_nodes = 0.5 * (nodes + 1)
u_weights = 0.5 * weights


def integrate_from(func, start, end):
    """Integral over [start, end] in either order, taken as positive length.
    Cubic clustering of nodes tames a logarithmic singularity at start."""
    s = start + (end - start) * u_nodes**3
    return np.sum(u_weights * 3 * u_nodes**2 * abs(end - start) * func(s))


def ring_kernel(r, s):
    """Potential at r per unit radial width of a ring s of unit density."""
    return s * 4 * ellipkm1(((r - s) / (r + s))**2) / (r + s) / (2 * pi)


def annulus_potential(r, low, high):
    """Potential at r from unit current density on low < s < high."""
    def func(s):
        return ring_kernel(r, s)
    if low < r < high:
        return integrate_from(func, r, low) + integrate_from(func, r, high)
    if r >= high:
        return integrate_from(func, high, low)
    return integrate_from(func, low, high)


def profile(r):
    """Derived surface potential of the uniform disc, in rho J a."""
    return 2 / pi * ellipe(r**2)


R_uniform = 8 / (3 * pi**2)
R_equi = 0.25
mean_formula = 8 / (3 * pi)

# Potential profile and its area average, from direct superposition
for r in (0.0, 0.2, 0.6, 0.95, 1.0):
    assert abs(annulus_potential(r, 0.0, 1.0) - profile(r)) < 1e-5
mean_direct = sum(w * 2 * r * annulus_potential(r, 0.0, 1.0)
                  for r, w in zip(u_nodes, u_weights))
assert abs(mean_direct - mean_formula) < 2e-5

# Separate road: Bessel-integral solution of the boundary-value problem
cut = 200.0
bessel = quad(lambda x: (j1(x) / x)**2, 1e-12, cut, limit=1000)[0]
bessel += 1 / (2 * pi * cut**2)      # mean asymptotic tail beyond the cut
R_bessel = 2 / pi * bessel
assert abs(R_bessel - R_uniform) < 1e-6

# Equipotential density 1/(2 pi sqrt(1-s^2)), with s = sin(t)
for r in (0.0, 0.3, 0.7, 0.9):
    t0 = np.arcsin(r)

    def equi_func(t):
        return ring_kernel(r, np.sin(t)) / (2 * pi)
    V = integrate_from(equi_func, t0, pi / 2)
    if r > 0:
        V += integrate_from(equi_func, t0, 0.0)
    assert abs(V - R_equi) < 1e-5

# Ring discretisation of the contact, refined towards the rim
n_rings = 40
edges = np.sin(np.linspace(0, pi / 2, n_rings + 1))
mid = 0.5 * (edges[1:] + edges[:-1])
area = pi * (edges[1:]**2 - edges[:-1]**2)
G = np.array([[annulus_potential(r, edges[j], edges[j + 1])
               for j in range(n_rings)] for r in mid])


def solve_contact(kappa):
    """Density and total resistance for an equipotential metal electrode."""
    J = np.linalg.solve(kappa * np.eye(n_rings) + G, np.ones(n_rings))
    return J, 1 / np.sum(area * J)


R_equi_rings = solve_contact(0.0)[1]
assert abs(R_equi_rings / R_equi - 1) < 0.01   # finite number of rings

# Least dissipation: other densities lie higher; zero-net patterns dissipate
for power in (-0.25, 0.0, 0.5, 1.0):
    J = (1 - mid**2)**power
    R_trial = np.sum(area * J * (G @ J)) / np.sum(area * J)**2
    assert R_trial > R_equi
for n in range(1, 7):
    delta = np.cos(n * pi * mid**2)
    delta = delta - np.sum(area * delta) / np.sum(area)
    assert np.sum(area * delta * (G @ delta)) > 0

# Worked example: rough values, lengths in cm. The barrier serves only to
# estimate the depletion width: at this doping 0.6 V would give a rho_c far
# above 1e-4 ohm cm2, which needs a lower barrier and so a thinner layer.
rho = 0.01           # ohm cm
a = 5e-4             # cm
rho_c = 1e-4         # ohm cm2
thick = 0.05         # cm
current = 20e-6      # A
T = 300.0            # K
mobility = 120.0     # cm2/Vs
mass = 0.3           # electron masses
eps_r = 12.0
barrier = 0.6        # V
k_th = 1.0           # W/(cm K)
seebeck = 3e-4       # V/K
kappa = rho_c / (rho * a)

# Nearly uniform injection: first-order density and resistance correction
J, R_total_scaled = solve_contact(kappa)
J_relative = J * pi / np.sum(area * J)
J_predicted = 1 + (mean_formula - profile(mid)) / kappa
assert np.max(abs(J_relative - J_predicted)) < 1e-3
variance = quad(lambda r: 2 * r * (profile(r) - mean_formula)**2, 0, 1)[0]
shift_predicted = -variance / (pi * kappa)
R_uniform_rings = np.sum(area * (G @ np.ones(n_rings))) / pi**2
shift_rings = R_total_scaled - kappa / pi - R_uniform_rings
assert abs(shift_rings / shift_predicted - 1) < 0.1  # next order and rings

# Grounded back plane: integral solution against the image-series result
depth = thick / a
x_max = 25 / depth
image_shift = -np.log(2) / (2 * pi * depth)
back_uniform = -2 / pi * quad(
    lambda x: (j1(x) / x)**2 * (1 - np.tanh(x * depth)), 1e-12, x_max)[0]
back_equi = -1 / (2 * pi) * quad(
    lambda x: np.sinc(x / pi)**2 * (1 - np.tanh(x * depth)), 0, x_max)[0]
assert abs(back_uniform / image_shift - 1) < 1e-3
assert abs(back_equi / image_shift - 1) < 1e-3

# Dimensional results
scale = rho / a
Ru, Re = R_uniform * scale, R_equi * scale
gap = Ru - Re
R_interface = rho_c / (pi * a**2)
R_total = R_interface + Ru
density = current / (pi * a**2)
radius_error = gap / (2 * R_interface + Ru)
R_heat = R_uniform / (k_th * a)
heat = current**2 * R_total + seebeck * T * current
thermo_fraction = seebeck**2 * T / (k_th * rho)

# Rough carrier estimates in SI units
q, kB, hbar = const.e, const.k, const.hbar
m_eff = mass * const.m_e
carriers = 1 / (q * mobility * 1e-4 * rho * 1e-2)
N_band = 2 * (m_eff * kB * T / (2 * pi * hbar**2))**1.5
v_fermi = hbar * (3 * pi**2 * carriers)**(1 / 3) / m_eff
v_thermal = np.sqrt(3 * kB * T / m_eff)
free_path = max(v_fermi, v_thermal) * mobility * 1e-4 * m_eff / q
depletion = np.sqrt(2 * eps_r * const.epsilon_0 * barrier / (q * carriers))

print(f"R_uniform, formula: {R_uniform:.6f} rho/a")
print(f"R_uniform, direct sum: {mean_direct / pi:.6f} rho/a")
print(f"R_uniform, Bessel road: {R_bessel:.6f} rho/a")
print(f"R_equi, formula: {R_equi:.4f} rho/a")
print(f"R_equi, ring solution: {R_equi_rings:.4f} rho/a")
print(f"ratio R_uniform/R_equi: {R_uniform / R_equi:.5f}")
print(f"centre potential / I: {profile(0.0) / pi:.4f} rho/a")
print(f"rim potential / I: {profile(1.0) / pi:.4f} rho/a")
print(f"centre value over R_equi: {profile(0.0) / pi / R_equi:.4f}")
print(f"rim value over R_equi: {profile(1.0) / pi / R_equi:.4f}")
print(f"resistivity: {rho:.3g} ohm cm")
print(f"disc radius: {a * 1e4:.3g} um")
print(f"interface resistivity: {rho_c:.3g} ohm cm2")
print(f"wafer thickness: {thick * 1e4:.3g} um")
print(f"current: {current * 1e6:.3g} uA")
print(f"temperature: {T:.0f} K")
print(f"current density: {density:.2f} A/cm2")
print(f"field under disc, rho J: {rho * density:.3f} V/cm")
print(f"R_uniform: {Ru:.4f} ohm")
print(f"R_equi: {Re:.4f} ohm")
print(f"gap: {gap:.4f} ohm")
print(f"mean disc potential: {current * Ru * 1e6:.2f} uV")
print(f"centre potential: {rho * density * a * profile(0.0) * 1e6:.2f} uV")
print(f"rim potential: {rho * density * a * profile(1.0) * 1e6:.2f} uV")
print(f"interface resistance: {R_interface:.2f} ohm")
print(f"interface + R_uniform: {R_total:.2f} ohm")
print(f"gap / total: {100 * gap / R_total:.3f} %")
print(f"radius error imitating gap: {100 * radius_error:.3f} %")
print(f"same radius error: {radius_error * a * 1e7:.1f} nm")
print(f"rho_c/(rho a): {kappa:.1f}")
print(f"J change at centre: {100 * (mean_formula - profile(0.0)) / kappa:.2f} %")
print(f"J change at rim: {100 * (mean_formula - profile(1.0)) / kappa:.2f} %")
print(f"variance of V/(rho J a): {variance:.5f}")
print(f"nonuniformity shift: {shift_predicted * scale:.5f} ohm")
print(f"same, ring solution: {shift_rings * scale:.5f} ohm")
print(f"back-plane shift: {image_shift * scale:.4f} ohm")
print(f"back-plane shift / R_uniform: {100 * image_shift / R_uniform:.2f} %")
print(f"interface voltage: {current * R_interface * 1e3:.2f} mV")
print(f"interface voltage/(kT/q): {current * R_interface * q / (kB * T):.3f}")
print(f"assumed mobility: {mobility:.0f} cm2/Vs")
print(f"assumed mass: {mass:.1f} electron masses")
print(f"assumed permittivity: {eps_r:.0f}; barrier: {barrier:.1f} V")
print(f"carrier density: {carriers * 1e-6:.2e} cm^-3")
print(f"carriers / band density of states: {carriers / N_band:.2f}")
print(f"mean free path: {free_path * 1e9:.1f} nm")
print(f"mean free path / radius: {free_path / (a * 1e-2):.5f}")
print(f"depletion width: {depletion * 1e9:.1f} nm")
print(f"depletion width / radius: {depletion / (a * 1e-2):.5f}")
print(f"assumed thermal conductivity: {k_th:.1f} W/(cm K)")
print(f"assumed Seebeck coefficient: {seebeck * 1e3:.1f} mV/K")
print(f"thermal spreading resistance: {R_heat:.0f} K/W")
print(f"Joule heat: {current**2 * R_total * 1e6:.4f} uW")
print(f"Peltier heat: {seebeck * T * current * 1e6:.2f} uW")
print(f"mean temperature change bound (either sign): {heat * R_heat * 1e3:.2f} mK")
print(f"thermoelectric part of R_uniform: {100 * thermo_fraction:.2f} %")
print(f"thermoelectric part / gap: {100 * thermo_fraction * Ru / gap:.1f} %")
print("all good")
```

Printed output:

```
R_uniform, formula: 0.270190 rho/a
R_uniform, direct sum: 0.270190 rho/a
R_uniform, Bessel road: 0.270190 rho/a
R_equi, formula: 0.2500 rho/a
R_equi, ring solution: 0.2500 rho/a
ratio R_uniform/R_equi: 1.08076
centre potential / I: 0.3183 rho/a
rim potential / I: 0.2026 rho/a
centre value over R_equi: 1.2732
rim value over R_equi: 0.8106
resistivity: 0.01 ohm cm
disc radius: 5 um
interface resistivity: 0.0001 ohm cm2
wafer thickness: 500 um
current: 20 uA
temperature: 300 K
current density: 25.46 A/cm2
field under disc, rho J: 0.255 V/cm
R_uniform: 5.4038 ohm
R_equi: 5.0000 ohm
gap: 0.4038 ohm
mean disc potential: 108.08 uV
centre potential: 127.32 uV
rim potential: 81.06 uV
interface resistance: 127.32 ohm
interface + R_uniform: 132.73 ohm
gap / total: 0.304 %
radius error imitating gap: 0.155 %
same radius error: 7.8 nm
rho_c/(rho a): 20.0
J change at centre: -0.76 %
J change at rim: 1.06 %
variance of V/(rho J a): 0.00974
nonuniformity shift: -0.00310 ohm
same, ring solution: -0.00307 ohm
back-plane shift: -0.0221 ohm
back-plane shift / R_uniform: -0.41 %
interface voltage: 2.55 mV
interface voltage/(kT/q): 0.099
assumed mobility: 120 cm2/Vs
assumed mass: 0.3 electron masses
assumed permittivity: 12; barrier: 0.6 V
carrier density: 5.20e+18 cm^-3
carriers / band density of states: 1.26
mean free path: 4.4 nm
mean free path / radius: 0.00087
depletion width: 12.4 nm
depletion width / radius: 0.00247
assumed thermal conductivity: 1.0 W/(cm K)
assumed Seebeck coefficient: 0.3 mV/K
thermal spreading resistance: 540 K/W
Joule heat: 0.0531 uW
Peltier heat: 1.80 uW
mean temperature change bound (either sign): 1.00 mK
thermoelectric part of R_uniform: 0.27 %
thermoelectric part / gap: 3.6 %
all good
```
